# Spin splitting at Gamma in MoS2 with one oxygen face: test program

```python
"""Result under test: a Kramers doublet at Gamma built on an s-like orbital has
no k-linear spin term in a symmetric S-Mo-S layer (point group D3h), but has
    H1 = alpha (kx sigma_y - ky sigma_x)
when one face is oxygen (C3v). To first order in spin-orbit coupling
    alpha = Re <0| Vx G Lambda_y |0>,   G = sum' |n><n| / (E0 - En),
Vx = dH/dkx at Gamma, spin-orbit term = (1/2) sum_a Lambda_a sigma_a.
Model: Mo d and face p orbitals, Slater-Koster hopping, energies in eV,
lengths in nm. A face is [height, p energy, spin-orbit constant, p-d scale].
All model parameters are round values, only roughly typical of such layers.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag, expm
from scipy.optimize import minimize_scalar

A_LAT = 0.30
SULFUR = np.array([0.16, -3.0, 0.05, 1.0])
OXYGEN = np.array([0.11, -5.0, 0.02, 1.0])
LAM_MO = 0.08
PD_SIGMA, PD_PI = -2.5, 1.0
DD_SIGMA, DD_PI, DD_DELTA = -0.8, 0.4, 0.2
PP_SIGMA, PP_PI = 0.5, -0.1
MO, TOP, BOT = slice(0, 5), slice(5, 8), slice(8, 11)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I3 = np.eye(2), np.eye(3)

# d orbitals as normalized symmetric traceless tensors: z2, xz, yz, xy, x2-y2
def sym(i, j):
    return (np.outer(I3[i], I3[j]) + np.outer(I3[j], I3[i])) / np.sqrt(2)

Q = np.array([np.sqrt(1.5) * (np.outer(I3[2], I3[2]) - I3 / 3),
              sym(0, 2), sym(1, 2), sym(0, 1),
              np.diag([1, -1, 0]) / np.sqrt(2)])
L_P = np.array([[[-1j * np.dot(I3[a], np.cross(I3[b], I3[c]))
                  for c in range(3)] for b in range(3)] for a in range(3)])
L_D = np.array([[[np.trace(qi @ (la @ qj + qj @ la.T)) for qj in Q]
                 for qi in Q] for la in L_P])


def d_parts(u):
    """sigma amplitude and pi vector of each d orbital about direction u."""
    c0 = np.sqrt(1.5) * np.einsum('iab,a,b->i', Q, u, u)
    w = np.sqrt(2) * (Q @ u) @ (I3 - np.outer(u, u))
    return c0, w


def hop_dd(u):
    c0, w = d_parts(u)
    s, p = np.outer(c0, c0), w @ w.T
    return DD_SIGMA * s + DD_PI * p + DD_DELTA * (np.eye(5) - s - p)


def hop_pp(u):
    s = np.outer(u, u)
    return PP_SIGMA * s + PP_PI * (I3 - s)


def hop_pd(u):
    c0, w = d_parts(u)
    return PD_SIGMA * np.outer(u, c0) + PD_PI * w.T


def neighbours(faces):
    """(face parameters, orbital slice, position) of the six face atoms around Mo."""
    out = []
    for face, block, sign in ((faces[0], TOP, 1), (faces[1], BOT, -1)):
        for t in np.radians([90, 210, 330]):
            r = A_LAT / np.sqrt(3)
            pos = np.array([r * np.cos(t), r * np.sin(t), sign * face[0]])
            out.append((face, block, pos))
    return out


def bonds(faces):
    out = []
    for n in range(6):
        u = np.array([np.cos(n * np.pi / 3), np.sin(n * np.pi / 3), 0])
        out.append((MO, MO, A_LAT * u, hop_dd(u)))
        out += [(b, b, A_LAT * u, hop_pp(u)) for b in (TOP, BOT)]
    for face, block, pos in neighbours(faces):
        t = face[3] * hop_pd(-pos / np.linalg.norm(pos))
        out += [(block, MO, -pos, t), (MO, block, pos, t.T)]
    gap = I3[2] * (faces[0][0] + faces[1][0])
    out += [(BOT, TOP, gap, hop_pp(I3[2])), (TOP, BOT, -gap, hop_pp(I3[2]))]
    return out


def orbital(k, faces, axis=None):
    """Spinless Bloch matrix, or its derivative along k[axis]."""
    h = np.zeros((11, 11), complex)
    for i, j, d, t in bonds(faces):
        factor = 1 if axis is None else 1j * d[axis]
        h[i, j] += factor * np.exp(1j * (k[0] * d[0] + k[1] * d[1])) * t
    if axis is None:
        h[TOP, TOP] += faces[0][1] * I3
        h[BOT, BOT] += faces[1][1] * I3
    return h


def so_matrices(faces, lam_mo=LAM_MO):
    return np.array([block_diag(lam_mo * L_D[a], faces[0][2] * L_P[a],
                                faces[1][2] * L_P[a]) for a in range(3)])


def full(k, faces, scale=1.0):
    lam = so_matrices(faces)
    so = sum(np.kron(lam[a], PAULI[a]) for a in range(3)) / 2
    return np.kron(orbital(k, faces), I2) + scale * so


GAMMA = np.zeros(2)


def doublet(faces, scale=1.0):
    """Energy, pair index and spin-adapted basis of the d_z2-rich doublet."""
    e, u = np.linalg.eigh(full(GAMMA, faces, scale))
    weight = (np.abs(u[:2])**2).sum(axis=0).reshape(-1, 2).sum(axis=1) / 2
    n = int(np.argmax(weight))
    s = u[:, 2 * n:2 * n + 2]
    psi = s @ s.conj().T[:, :2]
    return e[2 * n], n, psi / np.linalg.norm(psi, axis=0), weight[n]


def linear_matrices(faces, scale=1.0):
    psi = doublet(faces, scale)[2]
    return [psi.conj().T @ np.kron(orbital(GAMMA, faces, i), I2) @ psi
            for i in (0, 1)]


def alpha_full(faces, scale=1.0):
    return np.trace(PAULI[1] @ linear_matrices(faces, scale)[0]).real / 2


def pair(k, phi, faces, n, scale=1.0):
    kv = k * np.array([np.cos(phi), np.sin(phi)])
    return np.linalg.eigvalsh(full(kv, faces, scale))[2 * n:2 * n + 2]


def split(k, phi, faces, n):
    return np.diff(pair(k, phi, faces, n))[0]


def upper_spin(k, phi, faces, n):
    kv = k * np.array([np.cos(phi), np.sin(phi)])
    v = np.linalg.eigh(full(kv, faces))[1][:, 2 * n + 1]
    return np.array([(v.conj() @ np.kron(np.eye(11), p) @ v).real
                     for p in PAULI])


def resolvent(faces):
    e, u = np.linalg.eigh(orbital(GAMMA, faces).real)
    n = int(np.argmax(u[0]**2))
    keep = np.arange(11) != n
    g = (u[:, keep] / (e[n] - e[keep])) @ u[:, keep].T
    return u[:, n], g


def alpha_first(faces, lam):
    u, g = resolvent(faces)
    return (u @ orbital(GAMMA, faces, 0) @ g @ lam[1] @ u).real


SYM, JANUS = (SULFUR, SULFUR), (SULFUR, OXYGEN)

# --- Point groups from atomic positions; invariant k_i sigma_j terms
def point_group(faces, stretch=1.0):
    atoms = [(f[1], p * np.array([stretch, 1, 1]))
             for f, b, p in neighbours(faces)]
    ops = []
    for n in range(6):
        c, s = np.cos(n * np.pi / 3), np.sin(n * np.pi / 3)
        rot = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
        for my in (1, -1):
            for mz in (1, -1):
                r = rot @ np.diag([1, my, mz])
                if all(any(q == q2 and np.allclose(r @ p, p2, atol=1e-7)
                           for q2, p2 in atoms) for q, p in atoms):
                    ops.append(r)
    return ops


def invariants(ops):
    proj = sum(np.kron(r[:2, :2], np.linalg.det(r) * r) for r in ops) / len(ops)
    val, vec = np.linalg.eigh((proj + proj.T) / 2)
    return [v.reshape(2, 3) for v in vec[:, val > 0.5].T]


g_sym, g_jan = point_group(SYM), point_group(JANUS)
g_str = point_group(SYM, 1.02)
inv_sym, inv_jan, inv_str = map(invariants, (g_sym, g_jan, g_str))
assert (len(g_sym), len(g_jan), len(g_str)) == (12, 6, 4)
assert (len(inv_sym), len(inv_jan), len(inv_str)) == (0, 1, 1)
rashba = np.array([[0, 1, 0], [-1, 0, 0]]) / np.sqrt(2)
assert abs(abs(np.sum(inv_jan[0] * rashba)) - 1) < 1e-9
assert abs(abs(inv_str[0][0, 2]) - 1) < 1e-9

# --- Symmetric layer: no linear term, cubic splitting with spin along z
e_sym, n_sym, _, _ = doublet(SYM)
assert max(np.abs(m).max() for m in linear_matrices(SYM)) < 1e-10
s1, s2 = split(0.1, 0, SYM, n_sym), split(0.2, 0, SYM, n_sym)
power = np.log2(s2 / s1)
gamma3 = s1 / (2 * 0.1**3)
assert abs(power - 3) < 0.05
assert split(0.2, np.pi / 2, SYM, n_sym) < 1e-4 * s2
ratio = split(0.2, np.radians(10), SYM, n_sym) / s2
assert abs(ratio - np.cos(np.radians(30))) < 0.01
spin = upper_spin(0.2, 0, SYM, n_sym)
assert np.hypot(spin[0], spin[1]) < 1e-5 * abs(spin[2])

# --- One oxygen face: Rashba form, isotropic gap, tangential spin
e0, n0, _, w0 = doublet(JANUS)
alpha = alpha_full(JANUS)
mx, my = linear_matrices(JANUS)
assert abs(alpha) > 1e-4
assert np.allclose(mx, alpha * PAULI[1], atol=1e-10)
assert np.allclose(my, -alpha * PAULI[0], atol=1e-10)
for phi in (0.0, 0.4, 1.1, np.pi / 2):
    assert abs(split(0.01, phi, JANUS, n0) / (0.02 * abs(alpha)) - 1) < 2e-3
    spin = upper_spin(0.01, phi, JANUS, n0)
    tangent = np.sign(alpha) * np.array([-np.sin(phi), np.cos(phi), 0])
    assert spin @ tangent / np.linalg.norm(spin) > 0.999
assert abs(alpha_full((OXYGEN, SULFUR)) + alpha) < 1e-10

# --- Doublets of 3/2 type have no linear term even with one oxygen face
jz = np.kron(block_diag(L_D[2], L_P[2], L_P[2]), I2) \
    + np.kron(np.eye(11), PAULI[2]) / 2
c3 = expm(-2j * np.pi / 3 * jz)
h_gamma = full(GAMMA, JANUS)
assert np.allclose(c3 @ h_gamma, h_gamma @ c3, atol=1e-10)
vecs = np.linalg.eigh(h_gamma)[1]
vx_spin = np.kron(orbital(GAMMA, JANUS, 0), I2)
lin_half, lin_three = [], []
for n in range(11):
    s = vecs[:, 2 * n:2 * n + 2]
    size = np.linalg.norm(s.conj().T @ vx_spin @ s, 2)
    trace = np.trace(s.conj().T @ c3 @ s).real
    assert min(abs(trace - 1), abs(trace + 2)) < 1e-6
    (lin_half if trace > 0 else lin_three).append(size)
assert len(lin_half) == 7 and len(lin_three) == 4
assert max(lin_three) < 1e-9 and max(lin_half) > 1e-4

# --- First-order formula against diagonalization with weak spin-orbit coupling
lam_all = so_matrices(JANUS)
alpha1 = alpha_first(JANUS, lam_all)
assert abs(alpha_full(JANUS, 1e-3) / 1e-3 / alpha1 - 1) < 2e-3
shares = []
for block in (MO, TOP, BOT):
    part = np.zeros_like(lam_all)
    part[:, block, block] = lam_all[:, block, block]
    shares.append(alpha_first(JANUS, part))

# Mirror selection rule in the symmetric layer
mirror = np.zeros((11, 11))
mirror[MO, MO] = np.diag([1, -1, -1, 1, 1])
mirror[TOP, BOT] = mirror[BOT, TOP] = np.diag([1, 1, -1])
v_sym, l_sym = orbital(GAMMA, SYM, 0), so_matrices(SYM)[1]
assert np.allclose(mirror @ v_sym @ mirror, v_sym, atol=1e-12)
assert np.allclose(mirror @ l_sym @ mirror, -l_sym, atol=1e-12)

# --- Expansion in face asymmetry eta: eta = 1 is S on top, O below
mean, half = (SULFUR + OXYGEN) / 2, (SULFUR - OXYGEN) / 2
def mixed(eta):
    return (mean + eta * half, mean - eta * half)

def eta_slope(fun, step=1e-3):
    return (fun(mixed(step)) - fun(mixed(-step))) / (2 * step)

u, g = resolvent(mixed(0))
v, lam = orbital(GAMMA, mixed(0), 0), so_matrices(mixed(0))[1]
w = eta_slope(lambda f: orbital(GAMMA, f))
dv = eta_slope(lambda f: orbital(GAMMA, f, 0))
dlam = eta_slope(lambda f: so_matrices(f)[1])
terms = [(u @ m @ u).real for m in
         (w @ g @ v @ g @ lam, v @ g @ w @ g @ lam, v @ g @ lam @ g @ w,
          dv @ g @ lam, v @ g @ dlam)]
slope = sum(terms)
slope_num = alpha_full(mixed(0.01), 1e-3) / 1e-5
assert abs(slope_num - slope) < 3e-3 * max(map(abs, terms))

# --- Band curvature and Rashba ring
def curvature(faces, scale=1.0):
    e, n, _, _ = doublet(faces, scale)
    return (pair(0.01, 0, faces, n, scale).mean() - e) / 0.01**2


def ring_energy(faces, scale=1.0):
    """Extremum of the outer branch, measured from the Gamma level."""
    e, n, _, _ = doublet(faces, scale)
    c, a = curvature(faces, scale), abs(alpha_full(faces, scale))
    pick, sign = (1, -1) if c < 0 else (0, 1)
    k_ring = a / (2 * abs(c))
    res = minimize_scalar(
        lambda k: sign * (pair(k, 0, faces, n, scale)[pick] - e) * 1e6,
        bounds=(0, 3 * k_ring), method='bounded',
        options={'xatol': 1e-5 * k_ring})
    return abs(res.fun) * 1e-6, a**2 / (4 * abs(c)), k_ring


scan_weak, law_weak, _ = ring_energy(JANUS, 0.1)
assert abs(scan_weak / law_weak - 1) < 0.02
scan, law, k_ring = ring_energy(JANUS)
curv = curvature(JANUS)
free = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
mass = free / curv

# --- Size of what the linear model leaves out
temperature, mobility = 300.0, 50.0
kt = sc.k * temperature / sc.e
k_t = np.sqrt(kt / abs(curv))
lin_t = 2 * abs(alpha) * k_t
split_k, split_m = (split(k_t, p, JANUS, n0) for p in (0, np.pi / 2))
shift_t = pair(k_t, 0, JANUS, n0).mean() - e0
broad = sc.hbar / (mobility * 1e-4 * abs(mass) * sc.m_e)
b1 = 2 * np.pi / A_LAT * np.array([1, -1 / np.sqrt(3)])
b2 = 2 * np.pi / A_LAT * np.array([0, 2 / np.sqrt(3)])
mesh = np.array([np.linalg.eigvalsh(full(i / 18 * b1 + j / 18 * b2, JANUS))
                 for i in range(18) for j in range(18)])
k_point = np.array([4 * np.pi / (3 * A_LAT), 0])
val_k = np.linalg.eigvalsh(full(k_point, JANUS))[13]
partial = alpha_full((SULFUR, SULFUR + 0.9 * (OXYGEN - SULFUR)))
def changed(index, value):
    face = OXYGEN.copy()
    face[index] = value
    return alpha_full((SULFUR, face))

def gated(field):
    """Symmetric layer in a field along z (V/nm), electron energy +e F z."""
    up, down = SULFUR.copy(), SULFUR.copy()
    up[1] += field * SULFUR[0]
    down[1] -= field * SULFUR[0]
    return alpha_full((up, down))

a_field = gated(1.0)
assert abs(gated(-1.0) + a_field) < 1e-10
field_equal = abs(alpha / gated(0.01)) * 0.01 * 10

M = 1e3
print(f"lattice constant {A_LAT:.2f} nm; Mo spin-orbit {LAM_MO:.2f} eV")
for name, f in (("S", SULFUR), ("O", OXYGEN)):
    print(f"{name} face: height {f[0]:.2f} nm, p level {f[1]:.1f} eV, "
          f"spin-orbit {f[2]:.2f} eV, p-d scale {f[3]:.1f}")
print(f"p-d sigma, pi: {PD_SIGMA}, {PD_PI} eV")
print(f"d-d sigma, pi, delta: {DD_SIGMA}, {DD_PI}, {DD_DELTA} eV")
print(f"p-p sigma, pi: {PP_SIGMA}, {PP_PI} eV")
print(f"operations S/S, S/O, strained S/S: "
      f"{len(g_sym)}, {len(g_jan)}, {len(g_str)}")
print(f"linear invariants in the same order: "
      f"{len(inv_sym)}, {len(inv_jan)}, {len(inv_str)}")
print(f"S/S: power of k in splitting {power:.3f}")
print(f"S/S: finite-k cubic coefficient |gamma| {gamma3 * M:.4f} meV nm^3")
print(f"S/O: Gamma doublet energy {e0:.3f} eV, d_z2 weight {w0:.3f}")
print(f"S/O: doublet number from below {n0 + 1} (7 are filled)")
print(f"S/O: alpha, full diagonalization {alpha * M:.3f} meV nm")
print(f"S/O: the same alpha {alpha * 10:.5f} eV angstrom")
print(f"S/O: alpha, first order in spin-orbit {alpha1 * M:.3f} meV nm")
for name, x in zip(("Mo", "S", "O"), shares):
    print(f"  share from {name} spin-orbit {x * M:.3f} meV nm")
print(f"doublets of 1/2 type {len(lin_half)}, of 3/2 type {len(lin_three)}")
print(f"largest linear coefficient, 1/2 type {max(lin_half) * M:.2f} meV nm")
print(f"largest linear coefficient, 3/2 type {max(lin_three) * M:.0e} meV nm")
for name, x in zip(("W G V G Lam", "V G W G Lam", "V G Lam G W",
                    "V' G Lam", "V G Lam'"), terms):
    print(f"  asymmetry term {name}: {x * M:.3f} meV nm")
print(f"sum of terms, d alpha/d eta at 0: {slope * M:.3f} meV nm")
print(f"same slope from diagonalization: {slope_num * M:.3f} meV nm")
print(f"curvature C {curv:.5f} eV nm^2, mass {mass:.3f} m_e")
print(f"ring wavevector {k_ring:.4f} 1/nm")
print(f"Rashba energy, formula {law * M:.4f} meV, band scan {scan * M:.4f} meV")
print(f"thermal energy at {temperature:.0f} K {kt * M:.2f} meV")
print(f"thermal wavevector {k_t:.3f} 1/nm")
print(f"splitting there, linear law {lin_t * M:.3f} meV")
print(f"splitting there, toward K {split_k * M:.3f}, "
      f"toward M {split_m * M:.3f} meV")
print(f"mean band shift there {shift_t * M:.2f} meV")
print(f"broadening at {mobility:.0f} cm2/Vs {broad * M:.2f} meV")
print(f"valence level at K minus Gamma doublet {val_k - e0:.3f} eV")
print(f"valence top on mesh minus Gamma doublet "
      f"{mesh[:, 13].max() - e0:.3f} eV")
print(f"band gap on mesh {mesh[:, 14].min() - mesh[:, 13].max():.3f} eV")
print(f"alpha at 90 % oxygen, virtual crystal {partial * M:.3f} meV nm")
for lev in (-6.0, -4.0):
    print(f"alpha with O level {lev:.1f} eV: {changed(1, lev) * M:.3f} meV nm")
for sca in (0.8, 1.2):
    print(f"alpha with Mo-O scale {sca:.1f}: {changed(3, sca) * M:.3f} meV nm")
print(f"S/S alpha in a 10 MV/cm field {a_field * M:.4f} meV nm")
print(f"field for equal |alpha|, linear law {field_equal:.0f} MV/cm")
print("all assertions hold")
```

Output:

```
lattice constant 0.30 nm; Mo spin-orbit 0.08 eV
S face: height 0.16 nm, p level -3.0 eV, spin-orbit 0.05 eV, p-d scale 1.0
O face: height 0.11 nm, p level -5.0 eV, spin-orbit 0.02 eV, p-d scale 1.0
p-d sigma, pi: -2.5, 1.0 eV
d-d sigma, pi, delta: -0.8, 0.4, 0.2 eV
p-p sigma, pi: 0.5, -0.1 eV
operations S/S, S/O, strained S/S: 12, 6, 4
linear invariants in the same order: 0, 1, 1
S/S: power of k in splitting 2.997
S/S: finite-k cubic coefficient |gamma| 0.4304 meV nm^3
S/O: Gamma doublet energy 0.650 eV, d_z2 weight 0.866
S/O: doublet number from below 7 (7 are filled)
S/O: alpha, full diagonalization 6.208 meV nm
S/O: the same alpha 0.06208 eV angstrom
S/O: alpha, first order in spin-orbit 6.147 meV nm
  share from Mo spin-orbit 6.234 meV nm
  share from S spin-orbit -0.580 meV nm
  share from O spin-orbit 0.492 meV nm
doublets of 1/2 type 7, of 3/2 type 4
largest linear coefficient, 1/2 type 19.37 meV nm
largest linear coefficient, 3/2 type 1e-12 meV nm
  asymmetry term W G V G Lam: -1.716 meV nm
  asymmetry term V G W G Lam: 2.537 meV nm
  asymmetry term V G Lam G W: 0.448 meV nm
  asymmetry term V' G Lam: 5.704 meV nm
  asymmetry term V G Lam': -0.673 meV nm
sum of terms, d alpha/d eta at 0: 6.301 meV nm
same slope from diagonalization: 6.301 meV nm
curvature C -0.05277 eV nm^2, mass -0.722 m_e
ring wavevector 0.0588 1/nm
Rashba energy, formula 0.1826 meV, band scan 0.1825 meV
thermal energy at 300 K 25.85 meV
thermal wavevector 0.700 1/nm
splitting there, linear law 8.691 meV
splitting there, toward K 8.318, toward M 8.314 meV
mean band shift there -25.53 meV
broadening at 50 cm2/Vs 32.07 meV
valence level at K minus Gamma doublet -0.358 eV
valence top on mesh minus Gamma doublet 0.000 eV
band gap on mesh 0.279 eV
alpha at 90 % oxygen, virtual crystal 5.383 meV nm
alpha with O level -6.0 eV: 5.167 meV nm
alpha with O level -4.0 eV: 7.534 meV nm
alpha with Mo-O scale 0.8: 4.392 meV nm
alpha with Mo-O scale 1.2: 8.789 meV nm
S/S alpha in a 10 MV/cm field -0.3661 meV nm
field for equal |alpha|, linear law 170 MV/cm
all assertions hold
```
